# Spin-polarized tunnelling and the vacuum decay of magnetic and atomic patterns: verification in Python

```python
"""Spin-polarized Tersoff-Hamann theory and vacuum decay (Hartree atomic units).
Tests: Bardeen quadrature vs 2 pi C* chi^+ psi(R); the sum n_T n_S + m_T.m_S;
minimum and curvature of kappa(q)+kappa(q+D); a jellium + magnetic delta-sheet
model vs finite differences; selection rule; Laplace limit; corrugations."""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.optimize import minimize, brentq
from scipy.integrate import quad
from scipy.constants import physical_constants as pc

pi = np.pi
bohr_pm = pc['Bohr radius'][0]*1e12
ha_ev = pc['Hartree energy in eV'][0]
a, phi, EF, W1, J, PT = 8.0, 0.10, 0.12, -0.025, -0.025, 0.4
V0, k0, kF = EF + phi, np.sqrt(2*phi), np.sqrt(2*EF)
B = (pi/a)*np.array([[1., 1.], [1., -1.]])      # rows Q1, Q2
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
rng = np.random.default_rng(1)
kap = lambda q: np.sqrt(k0**2 + np.sum(np.asarray(q)**2, axis=-1))
Kof = lambda D: np.sqrt(k0**2 + np.sum((np.array(D) @ B)**2)/4)
cplx = lambda *s: rng.normal(size=s) + 1j*rng.normal(size=s)

# 1. Bardeen integral by quadrature, then the spin sum
R = np.array([0.7, -0.4, 7.0])
qs = rng.uniform(-0.7, 0.7, (4, 2)); cs = cplx(3, 2, 4)  # state, spin, wave
chi = cplx(3, 2); chi /= np.linalg.norm(chi, axis=1)[:, None]; C = cplx(3)
x, w = np.polynomial.legendre.leggauss(400); s, ws = 40*(x + 1), 40*w
th = 2*pi*np.arange(256)/256
psiR = cs @ np.exp(1j*qs @ R[:2] - kap(qs)*R[2])
for z0 in (3.0, 4.5):
    d = R[2] - z0; r = np.hypot(s, d); g = np.exp(-k0*r)/r
    dg = (k0 + 1/r)*g*d/r                        # d g / d z on the plane
    I = np.zeros(4, complex)
    for j, q in enumerate(qs):
        ph = np.exp(1j*(q[0]*(R[0] + np.outer(s, np.cos(th)))
                        + q[1]*(R[1] + np.outer(s, np.sin(th))))).mean(1)*2*pi
        I[j] = -0.5*np.exp(-kap(q)*z0)*np.sum(ws*s*ph*(-kap(q)*g - dg))
    M = C.conj()[:, None]*(chi.conj() @ (cs @ I).T)
    assert np.allclose(M, 2*pi*C.conj()[:, None]*(chi.conj() @ psiR.T), rtol=1e-8, atol=1e-11)
    nT, nS = np.sum(abs(C)**2), np.sum(abs(psiR)**2)
    mT = np.einsum('n,na,iab,nb->i', abs(C)**2, chi.conj(), sig, chi).real
    mS = np.einsum('na,iab,nb->i', psiR.conj(), sig, psiR).real
    assert abs(np.sum(abs(M)**2)/(2*pi**2*(nT*nS + mT @ mS)) - 1) < 1e-8

# 2. minimum and curvatures of the exponent; slowest pair on the magnetic lattice
for D in ((1, 0), (1, 1)):
    Dv = np.array(D) @ B; K = Kof(D); f = lambda q: kap(q) + kap(q + Dv)
    res = minimize(f, [0.9, -0.6], method='Nelder-Mead',
                   options=dict(xatol=1e-9, fatol=1e-15, maxiter=4000))
    assert np.allclose(res.x, -Dv/2, atol=1e-5) and abs(res.fun - 2*K) < 1e-10
    u = Dv/np.linalg.norm(Dv); h = 1e-3
    for e, c in ((u, k0**2/K**3), (np.array([-u[1], u[0]]), 1/K)):
        assert abs((f(-Dv/2 + h*e) - f(-Dv/2))/h**2 - c) < 1e-5
def basis(nmax):
    n = np.arange(-nmax, nmax + 1)
    return np.array([(i, j) for i in n for j in n])
nb = basis(3)
for k in rng.uniform(-0.5, 0.5, (300, 2)) @ B:
    o = np.argsort(kap(k + nb @ B))
    assert np.sum(abs(nb[o[0]] - nb[o[1]])) == 1

# 3. the model surface
def shells(nb):
    d = abs(nb[:, None, :] - nb[None, :, :])
    return 1.0*((d[..., 0] == 1) & (d[..., 1] == 1)), 1.0*(d.sum(-1) == 1)
def spectral(k, nb, W):
    """A = -Im G(0,0)/pi for one spin (G is complex symmetric), and kappa."""
    q = k[:, None, :] + (nb @ B)[None]; ka = kap(q)
    kz = np.sqrt(kF**2 - np.sum(q**2, -1) + 0j)
    Mx = np.tile(W.astype(complex), (len(k), 1, 1)); i = np.arange(len(nb))
    Mx[:, i, i] += (ka - 1j*kz)/2
    return np.linalg.inv(Mx).imag/pi, ka
def build(nmax, nk, Wu, Wd, Ds):
    nb = basis(nmax); t = (np.arange(nk) + 0.5)/nk - 0.5
    ks = np.array([(i, j) for i in t for j in t]) @ B
    diff = nb[:, None, :] - nb[None, :, :]
    idx = {D: np.where((diff == D).all(-1)) for D in Ds}
    out = {D: [[], [], []] for D in Ds}
    for c in np.array_split(ks, 14):
        Au, ka = spectral(c, nb, Wu); Ad, _ = spectral(c, nb, Wd)
        for D, (m, n) in idx.items():
            for l, v in zip(out[D], (ka[:, m] + ka[:, n], Au[:, m, n] + Ad[:, m, n],
                                     Au[:, m, n] - Ad[:, m, n])):
                l.append(v/(1 if l is out[D][0] else 2*a*a*nk*nk))
    return {D: [np.concatenate(l) for l in out[D]] for D in Ds}
def comp(dat, D, ch, z, shift=0.0):
    """component (ch 1: n, ch 2: m) times exp(shift z), and local decay rate"""
    wv = dat[D][ch]*np.exp(-(dat[D][0] - shift)*z)
    return wv.sum(), (wv*dat[D][0]).sum()/(wv.sum() + 1e-300)

# finite-difference spinor Green function, tilted spin axis
nb1 = basis(1); SG, SQ = shells(nb1); kt = np.array([0.11, 0.07]); zt = 6.0
e = np.array([0.48, 0.6, 0.64]); es = np.einsum('i,iab->ab', e, sig)
h, N = 0.02, 1500; t = 0.5/h**2; q2 = np.repeat(np.sum((kt + nb1 @ B)**2, 1), 2)
b = 1 - (EF - q2/2)/(2*t)
lam = np.where(b < 1, b + 1j*np.sqrt(abs(1 - b*b)), b - np.sqrt(abs(b*b - 1)))
Wf = W1*np.kron(SG, np.eye(2)) + J*np.kron(SQ, es); nc = len(q2)
T = sp.diags([-t, 2*t, -t], [-1, 0, 1], shape=(N, N))
P0 = sp.coo_matrix(([1.0], ([0], [0])), shape=(N, N))
H = (sp.kron(sp.identity(nc), T) + sp.kron(sp.diags(q2/2), sp.identity(N))
     + sp.kron(sp.coo_matrix(Wf/h + np.diag(-V0/2 - t*lam)), P0))
rows = np.arange(nc)*N + int(round(zt/h))
rhs = np.zeros((nc*N, nc), complex); rhs[rows, np.arange(nc)] = 1
Gf = splu((-phi*sp.identity(nc*N) - H).tocsc().astype(complex)).solve(rhs)[rows]/h
Afd = 1j*(Gf - Gf.conj().T)/(2*pi)
Au, ka = spectral(kt[None], nb1, W1*SG + J*SQ); Ad, _ = spectral(kt[None], nb1, W1*SG - J*SQ)
dec = np.outer(np.exp(-ka[0]*zt), np.exp(-ka[0]*zt))
Aan = 0.5*(np.kron((Au + Ad)[0]*dec, np.eye(2)) + np.kron((Au - Ad)[0]*dec, es))
fd_err = abs(Afd - Aan).max()/abs(Aan).max()
assert fd_err < 2e-4                              # O(h^2) grid error
# jellium limit from normalised standing waves
jel = build(1, 56, 0*SG, 0*SG, [(0, 0)])
ref = quad(lambda q: 2*q/(2*pi)*np.sqrt(kF**2 - q*q)/(pi*V0)
           * np.exp(-20*np.sqrt(k0**2 + q*q)), 0, kF, epsabs=1e-14)[0]
assert abs(comp(jel, (0, 0), 1, 10.)[0]/ref - 1) < 1e-3

SG, SQ = shells(nb); O, Q, G = (0, 0), (1, 0), (1, 1)
af = build(3, 56, W1*SG + J*SQ, W1*SG - J*SQ, [O, Q, G, (2, 0), (2, 1)])
n0 = comp(af, O, 1, 10.)[0]
for D, ch in ((Q, 1), (O, 2), (G, 2)):            # selection rule
    assert abs(comp(af, D, ch, 10.)[0]) < 1e-12*n0
def saddle(D, ch, nmax):
    nbx = basis(nmax); s1, s2 = shells(nbx); k = -(np.array(D) @ B)[None]/2
    m = np.where((nbx == D).all(1))[0][0]; n = np.where((nbx == O).all(1))[0][0]
    u_ = spectral(k, nbx, W1*s1 + J*s2)[0][0, m, n]
    d_ = spectral(k, nbx, W1*s1 - J*s2)[0][0, m, n]
    return u_ + d_ if ch == 1 else u_ - d_

print(f"a = {a} bohr = {a*bohr_pm:.1f} pm; phi = {phi} Ha = {phi*ha_ev:.3f} eV")
print(f"E_F = {EF} Ha; V0 = {V0:.2f} Ha; W1 = {W1}, J = {J} Ha bohr; P_T = {PT}")
print(f"kappa0 = {k0:.4f}, kappa0/2 = {k0/2:.4f}, k_F = {kF:.4f} 1/bohr")
print(f"|Q| = {pi*2**.5/a:.4f}, |G| = {2*pi/a:.4f} 1/bohr; bound on |W| = {4*abs(W1)+4*abs(J):.2f} Ha bohr")
print(f"|Q|/2 = {pi/2**.5/a:.4f}, |G|/2 = {pi/a:.4f} 1/bohr")
print(f"finite-difference relative error = {fd_err:.1e}")
for name, D, ch in (("n_0", O, 1), ("m_Q", Q, 2), ("n_G", G, 1)):
    K = Kof(D); A0 = saddle(D, ch, 5)
    assert abs(saddle(D, ch, 3)/A0 - 1) < 1e-4    # plane-wave cutoff
    rat = [comp(af, D, ch, z, 2*K)[0]/(A0*K*K/(4*pi*k0*z)) for z in (400., 800.)]
    rate = comp(af, D, ch, 800., 2*K)[1]
    assert abs(rat[1] - 1) < 0.05 and abs(2*rat[1] - rat[0] - 1) < 0.01
    assert abs(rate - 2*K - 1/800) < 2e-4
    print(f"{name}: K = {K:.4f}, 2K = {2*K:.4f} 1/bohr, saddle A = {A0:.5f} 1/(Ha bohr)")
    print(f"{name}: mesh sum/Laplace z=400: {rat[0]:.4f}, z=800: {rat[1]:.4f}; rate-1/z = {rate-1/800:.4f} 1/bohr")
gap = 2*(Kof(G) - Kof(Q))
print(f"2(K_G-K_Q) = {gap:.4f} 1/bohr; gain per 100 pm = {np.exp(gap*100/bohr_pm):.3f}")
print(f"2(K_Q-kappa0) = {2*(Kof(Q)-k0):.4f}, 2(K_G-kappa0) = {2*(Kof(G)-k0):.4f} 1/bohr")
last = 0
for z in (6., 10., 14.):
    (v0, r0), (vq, rq), (vg, rg) = comp(af, O, 1, z), comp(af, Q, 2, z), comp(af, G, 1, z)
    assert vq/vg > last and r0 < rq < rg; last = vq/vg
    print(f"z={z:.0f} bohr: n_0 = {v0:.4e}, m_Q = {vq:.4e}, n_G = {vg:.4e} 1/(Ha bohr^3)")
    print(f"z={z:.0f} bohr: m_Q/n_G = {vq/vg:.3f}; local rates {r0:.4f} {rq:.4f} {rg:.4f} 1/bohr")
# ferromagnet: exchange with the atomic period decays like n_G
fm = build(3, 56, (W1 + J)*SG, (W1 - J)*SG, [Q, G])
rf = comp(fm, G, 2, 800., 2*Kof(G))[1] - 1/800
assert abs(rf - 2*Kof(G)) < 2e-4 and abs(comp(fm, Q, 2, 10.)[0]) < 1e-12*n0
print(f"ferromagnet: rate-1/z of m_G at z=800 = {rf:.4f} 1/bohr")
# constant-current heights by root finding vs linear formulas
v = lambda D, ch, z: comp(af, D, ch, z)[0]
ntop = lambda z, sg: v(O, 1, z) + sg*4*v(G, 1, z) + 4*v((2, 0), 1, z)
mtop = lambda z: 4*v(Q, 2, z) + 8*v((2, 1), 2, z)
root = lambda fn: brentq(lambda z: fn(z)/n0 - 1, 9., 11., xtol=1e-12)
slope = n0*comp(af, O, 1, 10.)[1]
dc_r = root(lambda z: ntop(z, 1)) - root(lambda z: ntop(z, -1))
dm_r = root(lambda z: ntop(z, 1) + PT*mtop(z)) - root(lambda z: ntop(z, 1) - PT*mtop(z))
dc, dm = 8*v(G, 1, 10.)/slope, 8*PT*v(Q, 2, 10.)/slope
assert abs(dc/dc_r - 1) < 0.05 and abs(dm/dm_r - 1) < 0.06   # linearisation
print(f"z=10 bohr = {10*bohr_pm:.1f} pm: |dn_0/dz| = {slope:.4e} 1/(Ha bohr^4)")
print(f"mean dI/dV per n_T = 4 pi^3 n_0 = {4*pi**3*n0:.4e} a.u.")
print(f"dz_chem linear = {dc:.4f} bohr = {dc*bohr_pm:.2f} pm; root = {dc_r*bohr_pm:.2f} pm")
print(f"dz_mag linear = {dm:.4f} bohr = {dm*bohr_pm:.2f} pm; root = {dm_r*bohr_pm:.2f} pm")
print(f"dz_mag/dz_chem (linear) = {dm/dc:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
a = 8.0 bohr = 423.3 pm; phi = 0.1 Ha = 2.721 eV
E_F = 0.12 Ha; V0 = 0.22 Ha; W1 = -0.025, J = -0.025 Ha bohr; P_T = 0.4
kappa0 = 0.4472, kappa0/2 = 0.2236, k_F = 0.4899 1/bohr
|Q| = 0.5554, |G| = 0.7854 1/bohr; bound on |W| = 0.20 Ha bohr
|Q|/2 = 0.2777, |G|/2 = 0.3927 1/bohr
finite-difference relative error = 9.1e-06
n_0: K = 0.4472, 2K = 0.8944 1/bohr, saddle A = 1.47587 1/(Ha bohr)
n_0: mesh sum/Laplace z=400: 1.0008, z=800: 1.0004; rate-1/z = 0.8944 1/bohr
m_Q: K = 0.5264, 2K = 1.0528 1/bohr, saddle A = 0.17457 1/(Ha bohr)
m_Q: mesh sum/Laplace z=400: 0.9993, z=800: 0.9997; rate-1/z = 1.0528 1/bohr
n_G: K = 0.5952, 2K = 1.1903 1/bohr, saddle A = 0.15073 1/(Ha bohr)
n_G: mesh sum/Laplace z=400: 0.9811, z=800: 0.9920; rate-1/z = 1.1903 1/bohr
2(K_G-K_Q) = 0.1375 1/bohr; gain per 100 pm = 1.297
2(K_Q-kappa0) = 0.1584, 2(K_G-kappa0) = 0.2959 1/bohr
z=6 bohr: n_0 = 3.5758e-05, m_Q = 1.7592e-06, n_G = 5.4570e-07 1/(Ha bohr^3)
z=6 bohr: m_Q/n_G = 3.224; local rates 1.0143 1.1545 1.2865 1/bohr
z=10 bohr: n_0 = 6.6126e-07, m_Q = 1.8500e-08, n_G = 3.4003e-09 1/(Ha bohr^3)
z=10 bohr: m_Q/n_G = 5.441; local rates 0.9830 1.1260 1.2562 1/bohr
z=14 bohr: n_0 = 1.3548e-08, m_Q = 2.1190e-10, n_G = 2.3143e-11 1/(Ha bohr^3)
z=14 bohr: m_Q/n_G = 9.156; local rates 0.9624 1.1100 1.2403 1/bohr
ferromagnet: rate-1/z of m_G at z=800 = 1.1903 1/bohr
z=10 bohr = 529.2 pm: |dn_0/dz| = 6.5003e-07 1/(Ha bohr^4)
mean dI/dV per n_T = 4 pi^3 n_0 = 8.2013e-05 a.u.
dz_chem linear = 0.0418 bohr = 2.21 pm; root = 2.21 pm
dz_mag linear = 0.0911 bohr = 4.82 pm; root = 4.69 pm
dz_mag/dz_chem (linear) = 2.176
ALL CHECKS PASSED
```
